# Singlet–triplet gap and oscillator strength of a twisted donor–acceptor pair

I want the singlet–triplet gap $\Delta E_{ST}$ and the oscillator strength $f$ of a charge-transfer excitation as functions of the twist angle $\theta$ about the bond that joins donor and acceptor. I first express both through the overlap density of the two orbitals involved. I then find how that density depends on $\theta$, and average over thermal motion about the perpendicular geometry.

## 1. Premises and conventions

I use SI units, with $e$ the positive elementary charge and angles in radians in all formulas. The nuclei are clamped in the electronic problem.

**P1. Basis and integrals.** Each atom $m$, at position $\mathbf r_m$, carries one real p orbital $\chi_m$, and these orbitals are orthonormal. I assume zero differential overlap: products $\chi_m\chi_n$ with $m\ne n$ are dropped from the repulsion and dipole integrals, so that

$$\iint\chi_m(1)\chi_n(1)\,\frac{e^2}{4\pi\varepsilon_0r_{12}}\,\chi_k(2)\chi_l(2)\,d^3r_1d^3r_2=\delta_{mn}\delta_{kl}\,\gamma_{mk},\qquad \langle\chi_m|\mathbf r|\chi_n\rangle=\delta_{mn}\mathbf r_m .$$

The matrix $\gamma$ is symmetric and positive definite, with $\gamma_{mm}=U$. Positions and repulsion integrals are smooth functions of $\theta$.

**P2. Orbitals.** The molecular orbitals $\psi_i=\sum_m c_{im}\chi_m$ are the normalised real eigenvectors of a Hückel matrix $h$. Its donor block $h_D$ and acceptor block $h_A$ do not depend on $\theta$. The role of $h$ is to fix the orbitals and their order.

**P3. Bridge.** One bond joins donor atom $d$ to acceptor atom $a$. Their p orbitals are perpendicular to this bond and make the angle $\theta$ with each other. I take the coupling to be a two-centre interaction with axial symmetry about the bond. Resolved along and across $\chi_a$, the orbital $\chi_d$ has components $\cos\theta$ and $\sin\theta$. The second is odd under reflection in the plane that contains the bond and the axis of $\chi_a$, so it does not couple. Hence

$$h=h_D\oplus h_A+t\,\big(|d\rangle\langle a|+|a\rangle\langle d|\big),\qquad t=\beta_b\cos\theta .$$

**P4. Order of levels.** At $t=0$ the highest occupied orbital H lies on the donor, with coefficients $u_m$ and energy $\epsilon_H$. The lowest empty orbital L lies on the acceptor, with coefficients $v_m$ and energy $\epsilon_L$. Both levels are non-degenerate in the spectrum of the whole pair, $\delta=\epsilon_L-\epsilon_H>0$, and $u_dv_a\neq0$.

**P5. States.** The electronic Hamiltonian is spin-free. The ground state is the closed-shell determinant, and the excited singlet and triplet both belong to the single configuration H → L, with the same orbitals. The singlet excitation energy $E_S(\theta)$ is smooth and bounded, and its value $E_0>0$ at $\theta=\pi/2$ is a parameter.

**P6. Twisting motion.** The twist is a classical coordinate with a constant moment of inertia. It is in thermal equilibrium in a harmonic well $\tfrac12\kappa\varphi^2$, where $\varphi=\theta-\pi/2$ ranges over the real line.

## 2. The gap is quadratic in the overlap density

The doubly occupied orbitals below H are the same in all three states. They contribute a constant energy and a spin-independent one-electron field, which I include in an effective one-electron operator $\hat F$. Two electrons remain, with the spatial functions

$$\Psi_0=\psi_H(1)\psi_H(2),\qquad \Psi_\pm=\frac{\psi_H(1)\psi_L(2)\pm\psi_L(1)\psi_H(2)}{\sqrt2}.$$

By the Pauli principle the symmetric function $\Psi_+$ goes with the singlet spin function and the antisymmetric $\Psi_-$ with the triplet.

I take the expectation value of $\hat F(1)+\hat F(2)+e^2/4\pi\varepsilon_0r_{12}$ in $\Psi_\pm$. The two direct terms each give $\tfrac12(F_{HH}+F_{LL}+J_{HL})$, where $J_{HL}$ is the Coulomb repulsion between the densities $\psi_H^2$ and $\psi_L^2$. In the two cross terms the one-electron parts contain the factor $\langle\psi_H|\psi_L\rangle=0$, and the repulsion gives $\pm\tfrac12K_{HL}$ each, with

$$K_{HL}=\iint\psi_H(1)\psi_L(1)\,\frac{e^2}{4\pi\varepsilon_0r_{12}}\,\psi_H(2)\psi_L(2)\,d^3r_1d^3r_2 .$$

The energies are therefore $F_{HH}+F_{LL}+J_{HL}\pm K_{HL}$ plus a common constant, and the singlet lies $2K_{HL}$ above the triplet.

By P1 the overlap density $\psi_H\psi_L$ reduces to $\sum_m q_m\chi_m^2$, with the site weights

$$q_m=c_{Hm}c_{Lm},\qquad \sum_m q_m=0 .\tag{1}$$

The sum vanishes because H and L are orthogonal. Inserting this density in $K_{HL}$ gives

$$\Delta E_{ST}=2K_{HL}=2\sum_{m,n}q_m\,\gamma_{mn}\,q_n .\tag{2}$$

Since $\gamma$ is positive definite, the gap is positive unless every $q_m$ vanishes, that is, unless H and L share no atom.

## 3. The transition dipole is linear in the overlap density

The dipole operator of the two electrons is $-e(\mathbf r_1+\mathbf r_2)$. The nuclei and the closed shells add a constant, which has no matrix element between orthogonal states. In each of the two products in $\Psi_+$, one electron stays in $\psi_H$ and the other contributes $\langle\psi_H|\mathbf r|\psi_L\rangle$. The two equal contributions, divided by $\sqrt2$, give

$$\boldsymbol\mu=-e\,\langle\Psi_0|\mathbf r_1+\mathbf r_2|\Psi_+\rangle=-\sqrt2\,e\,\mathbf s,\qquad \mathbf s=\sum_m q_m\mathbf r_m .\tag{3}$$

By Eq. (1), $\mathbf s$ does not depend on the origin. For the triplet the transition dipole vanishes, because its spin function is orthogonal to that of the ground state.

I define the oscillator strength in the length form, averaged over orientations:

$$f=\frac{2m_eE_S}{3\hbar^2e^2}\,|\boldsymbol\mu|^2=\frac{4m_eE_S}{3\hbar^2}\,|\mathbf s|^2 .\tag{4}$$

Thus $\Delta E_{ST}$ and $f/E_S$ are two quadratic forms in the same numbers $q_m$.

## 4. The overlap density against twist

At $\theta=\pi/2$ the coupling is zero. By P4, H and L then occupy different fragments, every $q_m$ is zero, and both the gap and the oscillator strength vanish. Because the two levels are non-degenerate, their energies and eigenvectors are analytic in $t$ near $t=0$, and I can expand about this point.

**Parity in $t$.** Let $P$ be the diagonal matrix with $+1$ on donor atoms and $-1$ on acceptor atoms. It leaves the two blocks unchanged and reverses the bridge element:

$$P\,h(t)\,P=h(-t).$$

The two orbital energies are therefore even in $t$. With the signs fixed by $c_H(0)=u$ and $c_L(0)=v$, the eigenvectors obey $c_H(-t)=Pc_H(t)$ and $c_L(-t)=-Pc_L(t)$. Each orbital is thus even in $t$ on its own fragment and odd in $t$ on the other. Every product $q_m$ is odd in $t$.

**First order.** I split an eigenvector of energy $\epsilon$ into its donor part $x$ and acceptor part $y$. The eigenvalue problem becomes

$$(\epsilon-h_D)\,x=t\,y_a\,|d\rangle,\qquad(\epsilon-h_A)\,y=t\,x_d\,|a\rangle .$$

I introduce the fragment resolvents

$$g^A=(\epsilon_H-h_A)^{-1},\qquad g^D=(\epsilon_L-h_D)^{-1},$$

which exist because, by P4, $\epsilon_H$ is not an acceptor level and $\epsilon_L$ is not a donor level.

For H, parity gives $x=u+O(t^2)$ and $\epsilon=\epsilon_H+O(t^2)$, and the second equation yields its tail on the acceptor. For L, the first equation yields the tail on the donor in the same way:

$$c_{Hm}=t\,u_d\,g^A_{ma}+O(t^3)\quad(m\in A),\qquad c_{Lm}=t\,v_a\,g^D_{md}+O(t^3)\quad(m\in D).$$

On each fragment the overlap density is the tail of one orbital times the main part of the other:

$$q_m=t\,w_m+O(t^3),\qquad w_m=\begin{cases}v_a\,u_m\,g^D_{md},&m\in D,\\ u_d\,v_m\,g^A_{ma},&m\in A.\end{cases}\tag{5}$$

The $w_m$ depend on the separate fragments and on the choice of bridge atoms, and are independent of $\theta$.

**Sum over each fragment.** The vector $u$ is an eigenvector of the symmetric matrix $g^D$ with eigenvalue $1/\delta$, and $v$ is an eigenvector of $g^A$ with eigenvalue $-1/\delta$. Therefore

$$\sum_{m\in D}w_m=\frac{u_dv_a}{\delta},\qquad\sum_{m\in A}w_m=-\frac{u_dv_a}{\delta}.\tag{6}$$

The two sums cancel, as Eq. (1) requires. Since $u_dv_a\ne0$, the vector $w$ is not zero.

## 5. The cosine-squared law

I insert Eq. (5) in Eqs. (2) to (4). Here $t=\beta_b\cos\theta=-\beta_b\sin\varphi$ is of first order in $\varphi$. Replacing $\gamma_{mn}$, $\mathbf r_m$ and $E_S$ by their values at $\theta=\pi/2$ changes the quadratic forms at third order. The result is

$$\boxed{\;\Delta E_{ST}=C\cos^2\theta+O(\varphi^3),\qquad f=f_*\cos^2\theta+O(\varphi^3)\;}\tag{7}$$

with

$$C=2\beta_b^2\sum_{m,n}w_m\gamma_{mn}w_n,\qquad f_*=\frac{4m_eE_0}{3\hbar^2}\,|\mathbf s_*|^2,\qquad \mathbf s_*=\beta_b\sum_m w_m\mathbf r_m .\tag{8}$$

The coefficient $C$ is positive because $\gamma$ is positive definite and $w\neq0$. The transition dipole is $-\sqrt2\,e\,\mathbf s_*\cos\theta$ to leading order, so for $\mathbf s_*\neq0$ it reverses direction at the perpendicular geometry. If the $\gamma_{mn}$ do not depend on $\theta$, the gap is even in $t$ and its remainder is $O(\cos^4\theta)$.

Dividing the two laws removes both the angle and the strength of the bridge:

$$\lim_{\theta\to\pi/2}\frac{f}{\Delta E_{ST}}=\frac{f_*}{C}=\frac{2m_eE_0}{3\hbar^2}\;\frac{\big|\sum_m w_m\mathbf r_m\big|^2}{\sum_{m,n}w_m\gamma_{mn}w_n}.\tag{9}$$

In this limit a twist that halves the gap also halves the oscillator strength. At fixed $E_0$, their ratio is set by the shape of the overlap density in space.

## 6. A two-site case at all angles

To see how small $t$ has to be, I solve the case of one atom per fragment, a fixed distance $\ell$ apart, with $U$ and $\gamma_{da}$ independent of $\theta$. The orbitals are

$$c_H=(\cos\eta,\,-\sin\eta),\qquad c_L=(\sin\eta,\,\cos\eta).$$

The matrix element of $h$ between them is $t\cos2\eta-\tfrac12\delta\sin2\eta$, which vanishes for $\tan2\eta=2t/\delta$. On the branch with $\eta=0$ at $t=0$,

$$q_d=-q_a=\tfrac12\sin2\eta=\frac{t}{\sqrt{\delta^2+4t^2}} .$$

Equations (2) and (3) then give

$$\Delta E_{ST}=\frac{4(U-\gamma_{da})\,t^2}{\delta^2+4t^2},\qquad|\mathbf s|^2=\frac{\ell^2t^2}{\delta^2+4t^2}.\tag{10}$$

For small $t$ these agree with Eqs. (5) to (8), with $w_d=-w_a=1/\delta$. The leading terms exceed the full expressions by the common factor $1+4t^2/\delta^2$. For two sites the cosine-squared law therefore requires $4\beta_b^2\cos^2\theta\ll\delta^2$. The coefficient $C$ describes the curvature of the gap at $\theta=\pi/2$, and it is larger than the gap of the planar two-site pair by the factor $1+4\beta_b^2/\delta^2$.

## 7. Thermal average about the perpendicular geometry

By P6 the integral over the angular momentum is independent of $\varphi$, so the distribution of $\varphi$ is the Gaussian

$$p(\varphi)=\frac{e^{-\varphi^2/2\sigma^2}}{\sqrt{2\pi}\,\sigma},\qquad\sigma^2=\frac{k_BT}{\kappa}.$$

Completing the square in the exponent gives $\langle e^{2i\varphi}\rangle=e^{-2\sigma^2}$. With $\cos^2\theta=\sin^2\varphi=\tfrac12(1-\cos2\varphi)$,

$$\langle\cos^2\theta\rangle=\tfrac12\big(1-e^{-2\sigma^2}\big)=\sigma^2-\sigma^4+O(\sigma^6).\tag{11}$$

The remainders in Eq. (7) enter at order $\sigma^4$: the cubic term is odd and averages to zero, and $\langle\varphi^4\rangle=3\sigma^4$. Angles outside a fixed neighbourhood of $\pi/2$ carry a weight that falls faster than any power of $\sigma$, and the gap and $f$ are bounded there. Hence

$$\boxed{\;\langle\Delta E_{ST}\rangle=C\,\frac{k_BT}{\kappa}+O(\sigma^4),\qquad\langle f\rangle=f_*\,\frac{k_BT}{\kappa}+O(\sigma^4)\;}\tag{12}$$

This is the leading term for $k_BT/\kappa\to0$ under P1 to P6. Both quantities vanish at the bottom of the well, and their averages grow linearly with temperature. To the same order the variance of the gap is $C^2(\langle\varphi^4\rangle-\langle\varphi^2\rangle^2)=2C^2\sigma^4$, so its standard deviation is $\sqrt2$ times its mean.

**The stiffness depends on the state.** The constant $\kappa$ belongs to the surface on which the molecules have equilibrated. Let the triplet surface have its minimum at $\pi/2$, with stiffness $\kappa_T>0$. The singlet surface is the triplet surface plus the gap, which is $C\varphi^2$ to harmonic order. It has its minimum at the same angle and the same energy, and its stiffness is

$$\kappa_S=\kappa_T+2C .\tag{13}$$

To leading order, the mean gap of molecules in the triplet and the mean oscillator strength of molecules in the singlet are then

$$\langle\Delta E_{ST}\rangle_T=\frac{C\,k_BT}{\kappa_T},\qquad\langle f\rangle_S=\frac{f_*\,k_BT}{\kappa_T+2C}.\tag{14}$$

Suppose in addition that the singlet and the three degenerate triplet sublevels are in equilibrium with each other, and that all other coordinates have the same partition function in both states. The twist contributes a factor $\sqrt{2\pi k_BT/\kappa}$ for each well, so the population ratio is

$$\frac{N_S}{N_T}=\frac13\sqrt{\frac{\kappa_T}{\kappa_T+2C}} .\tag{15}$$

At harmonic order this ratio is independent of temperature, because the two wells touch at their minima.

## 8. Numerical illustration: naphthalene against azulene

I attach the same model donor to a Hückel model of naphthalene and to one of azulene. All the numbers below belong to these models.

**Rings.** Naphthalene is two regular hexagons that share a side, and azulene is a regular pentagon and a regular heptagon that share a side. The assumed side length is $b=$ 1.4 Å. Every ring atom has site energy zero, and every ring bond has the assumed coupling $\beta=$ −2.5 eV. For the repulsion I assume the Ohno form

$$\gamma_{mn}=\frac{U}{\sqrt{1+\big(4\pi\varepsilon_0U\,|\mathbf r_m-\mathbf r_n|/e^2\big)^2}},$$

with an assumed $U=$ 11 eV. The resulting matrices are positive definite.

**Donor.** The donor is a single doubly occupied orbital at the assumed energy $\epsilon_H=$ −0.5 eV, with an assumed bridge coupling $\beta_b=$ −1.0 eV. It is bound to position 1 of naphthalene (next to a shared atom) or to position 6 of azulene (the heptagon atom on the long axis). It sits at the distance $b$ from that atom, on the outward line from the centre of the ring. Since it lies on the twist axis, no position and no $\gamma_{mn}$ changes with $\theta$. Here $u_d=1$ and $w_d=v_a/\delta$.

For both pairs I use an assumed $E_0=$ 2.5 eV and an assumed $\kappa_T=$ 1.0 eV per square radian, at $T=$ 300 K.

The highest occupied and lowest empty ring levels are −1.55 and 1.55 eV for naphthalene, and −1.19 and 1.00 eV for azulene. They are non-degenerate and the donor level lies between them, so the twelve π electrons fill the levels as P4 requires.

**The rings alone.** As a reference I apply Eqs. (2) and (3) to each ring's own highest occupied and lowest empty orbitals. By the Cauchy–Schwarz inequality $\Lambda=\sum_m|q_m|\le1$, with equality when the two orbitals have the same magnitude on every atom.

The atoms of naphthalene fall into two sets, with every bond joining one set to the other. Reversing the sign of the coefficients on one set turns $h_A$ into $-h_A$ and maps the highest occupied orbital onto the lowest empty one, so $\Lambda=1$. The odd rings of azulene allow no such division, and diagonalisation gives a $\Lambda$ below one half.

| Ring alone | Naphthalene | Azulene |
|---|---|---|
| $\Lambda$ | 1 | 0.438 |
| $\Delta E_{ST}$ (eV) | 1.67 | 0.558 |
| $\lvert\boldsymbol\mu\rvert$ (debye) | 5.57 | 3.44 |

**The twisted pairs.** Equations (5), (8) and (9) give the coefficients of the charge-transfer excitation.

| Acceptor | Naphthalene | Azulene |
|---|---|---|
| $\delta$ (eV) | 2.05 | 1.50 |
| $\lvert v_a\rvert$ | 0.425 | 0.511 |
| $\lvert w_d\rvert$ (1/eV) | 0.208 | 0.340 |
| $C$ (eV) | 1.21 | 2.12 |
| $f_*$ | 0.331 | 0.731 |
| $f_*/C$ (1/eV) | 0.273 | 0.344 |

The order of the two rings is reversed. Alone, azulene has the smaller gap and the smaller transition dipole, but as an acceptor it gives the larger $C$ and the larger $f_*$. The overlap density of the pair is that of Eq. (5), and its weight on the donor is proportional to $v_a/\delta$. Azulene has both the larger $|v_a|$ and the smaller $\delta$.

To check the law at finite twist, I diagonalise the full matrix $h$ of eleven sites and evaluate Eqs. (2) and (3) without expanding in $t$.

| Acceptor | Naphthalene | Azulene |
|---|---|---|
| Gap at 80°, diagonalisation (meV) | 36.0 | 63.1 |
| Gap at 80°, $C\cos^2\theta$ (meV) | 36.5 | 64.0 |
| $\lvert\mathbf s\rvert^2/(\lvert\mathbf s_*\rvert^2\cos^2\theta)$ at 80° | 0.987 | 0.986 |
| Gap at 60°, diagonalisation (meV) | 271 | 471 |
| Gap at 60°, $C\cos^2\theta$ (meV) | 303 | 531 |
| $\lvert\mathbf s\rvert^2/(\lvert\mathbf s_*\rvert^2\cos^2\theta)$ at 60° | 0.901 | 0.896 |

At 80° the law reproduces both the gap and $|\mathbf s|^2$ to within 5 percent for either acceptor.

**Thermal averages.** In the triplet well $\sigma^2=k_BT/\kappa_T=$ 0.0259, which is a root-mean-square twist of 9.21° away from the perpendicular. The closed form in Eq. (11) gives $\langle\cos^2\theta\rangle=$ 0.0252. By Eq. (13) the singlet wells have stiffnesses of 3.42 eV per square radian with naphthalene and 5.25 eV per square radian with azulene.

At the leading order of Eqs. (14) and (15), replacing naphthalene by azulene as the acceptor raises the mean gap in the triplet well from 31.3 to 54.9 meV. It raises the mean oscillator strength in the singlet well from 0.00250 to 0.00360, and it lowers the equilibrium ratio $N_S/N_T$ from 0.180 to 0.146.